# Why an open charge-voltage loop does not prove ferroelectricity: a numerical check

```python
"""
Result under test: a leaky, non-ferroelectric capacitor gives an open
charge-voltage loop, while positive-up-negative-down (PUND) pulses cancel
its memoryless current. A PUND difference can come from switched
polarization, from trapped charge that imitates it, or from leakage
that depends on the last polarity.

Symbols: v device voltage (V); p switching state (-1 to 1); q relaxing
charge and Q terminal charge (uC/cm2); cap capacitance (uF/cm2);
g leakage conductance (S/cm2); pr remanent polarization (uC/cm2);
rs_area series resistance times area (ohm cm2). Time is in us, so
uC/cm2 per us is A/cm2. P, U, N, D are the charges of the four pulses.
Terminal charge is integrated from the circuit equations and compared
with closed formulas. Material values are rough typical values.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import odeint
from scipy.optimize import brentq

# SrTiO3 film and drive
thickness_nm = 20.0
eps_rel = 100.0
resistivity = 2.0e7                 # ohm cm
temperature = 300.0                 # K
v0 = 1.0                            # V
area = 4.0e-6                       # cm2, a 20 um square
series_ohm = 50.0
thickness_m = thickness_nm * 1e-9
thickness_cm = thickness_nm * 1e-7
permittivity = const.epsilon_0 * eps_rel
cap = permittivity / thickness_m * 100.0
g = 1.0 / (resistivity * thickness_cm)

# Hypothetical switching element: rate = exp(-v_act/|v|)/t_attempt
pr_model = 5.0
v_act = 5.0
t_attempt = 0.01                    # us
t_switch = t_attempt * math.exp(v_act / v0)


def device(**changes):
    """Leaky capacitor without ferroelectricity, unless changed."""
    result = dict(g=g, pr=0.0, contrast=0.0, skew=0.0, cubic=0.0,
                  k=0.0, t_on=1.0, t_off=1.0,
                  rs_area=series_ohm * area)
    result.update(changes)
    return result


def circuit_rates(state, applied, dev):
    v, p, q, _ = state
    rate = math.exp(-v_act / max(abs(v), 1e-3)) / t_attempt
    dp = (math.copysign(1.0, v) - p) * rate
    relaxation = dev["t_on"] if applied != 0.0 else dev["t_off"]
    dq = (dev["k"] * v - q) / relaxation
    leakage = dev["g"] * v * (1 + dev["contrast"] * p
                              + dev["skew"] * v + dev["cubic"] * v * v)
    current = (applied - v) / dev["rs_area"]
    dv = (current - leakage - dev["pr"] * dp - dq) / cap
    return [dv, dp, dq, current]


def integrate(state, times, drive, dev):
    return odeint(lambda y, t: circuit_rates(y, drive(t), dev),
                  state, times, rtol=1e-10, atol=1e-12, mxstep=200000)


def pund(dev, width=100.0, rest=100.0):
    """Return terminal charges P, U, N, D after a negative preset."""
    state = np.array([0.0, 1.0, 0.0, 0.0])
    charges = []
    for level in (-v0, v0, v0, -v0, -v0):
        state[3] = 0.0
        for applied, duration in ((level, width), (0.0, rest)):
            state = integrate(state, [0.0, duration],
                              lambda t, a=applied: a, dev)[-1].copy()
        charges.append(state[3])
    return charges[1:]


def loop(dev, frequency_hz):
    """Return opening, coercive voltage, area and voltage at maximum Q."""
    period = 1e6 / frequency_hz
    n = 4000
    times = np.linspace(0.0, 2 * period, 2 * n + 1)
    omega_us = 2 * math.pi / period
    path = integrate([0.0, -1.0, 0.0, 0.0], times,
                     lambda t: v0 * math.sin(omega_us * t), dev)
    charge = path[n:, 3]
    voltage = v0 * np.sin(omega_us * times[n:])
    centred = charge - (charge.max() + charge.min()) / 2
    quarter = n // 4 + 1
    coercive = np.interp(0.0, centred[:quarter], voltage[:quarter])
    loop_area = np.sum((voltage[1:] + voltage[:-1])
                       * np.diff(charge)) / 2
    return (charge[n // 2] - charge[0], coercive, loop_area,
            voltage[np.argmax(charge)])


def close(value, expected, tolerance):
    assert abs(value - expected) < tolerance, (value, expected)


# Charge-voltage loops
leaky = device()
ferro = device(g=0.0, pr=pr_model)
leaky_ferro = device(pr=pr_model)
leaky_loops = {}
for frequency in (1e3, 1e4):
    omega = 2 * math.pi * frequency * 1e-6
    x = omega * cap / g
    measured = loop(leaky, frequency)
    expected = (2 * g * v0 / omega, v0 / math.sqrt(1 + x * x),
                math.pi * g * v0**2 / omega,
                v0 * x / math.sqrt(1 + x * x))
    for value, formula in zip(measured, expected):
        close(value, formula, 0.01)
    leaky_loops[frequency] = measured
ferro_1k, ferro_10k = loop(ferro, 1e3), loop(ferro, 1e4)
both_1k = loop(leaky_ferro, 1e3)
close(ferro_1k[0], 2 * pr_model, 0.05)
close(ferro_10k[0], 2 * pr_model, 0.05)
close(both_1k[0], 2 * pr_model + leaky_loops[1e3][0], 0.05)

# PUND with memoryless leakage, with and without polarization
leaky_pulses = pund(leaky)
ferro_pulses = pund(leaky_ferro)
nonlinear_pulses = pund(device(skew=0.5, cubic=2.0))
for pulses in (leaky_pulses, nonlinear_pulses):
    close(pulses[0], pulses[1], 0.003)
    close(pulses[2], pulses[3], 0.003)
assert abs(nonlinear_pulses[0] + nonlinear_pulses[2]) > 0.5
pu_ferro = ferro_pulses[0] - ferro_pulses[1]
close(pu_ferro, 2 * pr_model, 0.005)

# Large series resistance, with ample settling time
large_rs = 1.0e6
series_pulses = pund(device(pr=pr_model, rs_area=large_rs * area),
                     2000.0, 2000.0)
pu_series = series_pulses[0] - series_pulses[1]
close(pu_series, 2 * pr_model / (1 + g * large_rs * area), 0.005)

# Polarization-dependent leakage of a tunnel memory
contrast = 0.5
tunnel = pund(device(pr=pr_model, contrast=contrast))
pu_tunnel = tunnel[0] - tunnel[1]
nd_tunnel = abs(tunnel[2] - tunnel[3])
shift = 2 * contrast * g * v0 * t_switch
close(pu_tunnel, 2 * pr_model - shift, 0.003)
close(nd_tunnel, 2 * pr_model + shift, 0.003)
close((pu_tunnel + nd_tunnel) / 2, 2 * pr_model, 0.003)
tunnel_long = pund(device(pr=pr_model, contrast=contrast), 200.0, 100.0)
close(tunnel_long[0] - tunnel_long[1], pu_tunnel, 0.003)

# Allowed leakage when it drifts between pulses
drift, allowed_fraction, short_width = 0.01, 0.05, 10.0
max_leak = allowed_fraction * 2 * pr_model / (drift * short_width)
steady = pund(device(pr=pr_model, g=max_leak / v0), short_width)
drifted = pund(device(pr=pr_model, g=(1 + drift) * max_leak / v0),
               short_width)
drift_error = drifted[1] - steady[1]
close(drift_error, allowed_fraction * 2 * pr_model, 0.01)

# Relaxing charge without ferroelectricity
k_trap = 3.0                       # uC/cm2 per V
trap_results = {}
for name, t_on, t_off in (("volatile", 200.0, 200.0),
                          ("frozen", 10.0, 1e9)):
    for rest in (100.0, 1000.0):
        pulses = pund(device(k=k_trap, t_on=t_on, t_off=t_off),
                      100.0, rest)
        a, b = math.exp(-100.0 / t_on), math.exp(-rest / t_off)
        r = a * b
        amplitude = k_trap * v0 * (1 - a) * b
        difference = pulses[0] - pulses[1]
        close(difference, amplitude * (2 - r) * (1 - r), 0.005)
        trap_results[name, rest] = difference
ferro_long_rest = pund(leaky_ferro, 100.0, 1000.0)
pu_long_rest = ferro_long_rest[0] - ferro_long_rest[1]
close(pu_long_rest, pu_ferro, 0.005)
assert trap_results["volatile", 1000.0] < 0.1 * trap_results[
    "volatile", 100.0]
close(trap_results["frozen", 1000.0], 2 * k_trap * v0, 0.01)

# Sizes of neglected effects
field = v0 / thickness_m            # V/m
beta = 8e9                         # V m5/C3, rough SrTiO3 nonlinearity
linear_charge = permittivity * field
nonlinear_charge = brentq(
    lambda d: d / permittivity + beta * d**3 - field, 0, linear_charge)
charge_loss = 1 - nonlinear_charge / linear_charge
breakdown = 1.0                    # MV/cm, rough cautious film value
barrier_ev = 0.8                   # eV, rough electrode barrier
barrier = barrier_ev * const.e
tunnel_exponent = (4 * math.sqrt(2 * const.m_e) * barrier**1.5
                   / (3 * const.hbar * const.e * field))
tunnel_current = (const.e**3 * field**2 / (8 * math.pi * const.h
                  * barrier) * math.exp(-tunnel_exponent) / 1e4)
kt_ev = const.k * temperature / const.e
optical_eps = 5.5
lowering = math.sqrt(const.e * field
                     / (4 * math.pi * const.epsilon_0 * optical_eps))
richardson = (4 * math.pi * const.m_e * const.k**2 * const.e
              / const.h**3)
emission = (richardson * temperature**2
            * math.exp(-(barrier_ev - lowering) / kt_ev) / 1e4)
heating = g * v0**2 * 1e4 * math.sqrt(area * 1e-4) / 10.0
vacancy_mobility = 5e-3 * math.exp(-0.6 / kt_ev) / kt_ev
vacancy_speed = vacancy_mobility * field / 100.0      # cm/s
pulse_drift_nm = vacancy_speed * 100e-6 * 1e7
crossing_time = thickness_cm / vacancy_speed
hot_temperature = 358.0
hot_factor = math.exp(0.6 * const.e / const.k
                      * (1 / temperature - 1 / hot_temperature))
screening = 1e-11                  # m, effective length per electrode
depol_field = (2 * screening * pr_model * 1e-2 / (const.epsilon_0
               * (thickness_m + 2 * screening * eps_rel)))
depol_voltage = depol_field * thickness_m
retention = t_attempt * 1e-6 * math.exp(v_act / depol_voltage)
assert charge_loss < 0.05 and field / 1e8 < breakdown
assert tunnel_current < 1e-6 * g * v0 and emission < 0.1 * g * v0
assert heating < 0.1 and retention > 1.0


def show(label, value, unit, digits=3):
    print(f"{label}: {round(float(value), digits) + 0.0:.{digits}f} {unit}")


show("Film thickness", thickness_nm, "nm", 0)
show("Relative permittivity", eps_rel, "(no unit)", 0)
print(f"Resistivity: {resistivity:.1e} ohm cm")
show("Drive amplitude", v0, "V", 1)
show("Peak field", field / 1e8, "MV/cm", 2)
show("Capacitance", cap, "uF/cm2")
show("Leakage conductance", g, "S/cm2")
show("Leaky loop opening, 1 kHz", leaky_loops[1e3][0], "uC/cm2")
show("Leaky loop opening, 10 kHz", leaky_loops[1e4][0], "uC/cm2")
show("Leaky apparent coercive, 1 kHz", leaky_loops[1e3][1], "V")
show("Leaky loop area, 1 kHz", leaky_loops[1e3][2], "uJ/cm2")
show("Leaky voltage at maximum Q, 1 kHz", leaky_loops[1e3][3], "V")
show("Model element 2Pr", 2 * pr_model, "uC/cm2")
show("Model switching time at 1 V", t_switch, "us")
show("Lossless ferro opening, 1 kHz", ferro_1k[0], "uC/cm2")
show("Lossless ferro opening, 10 kHz", ferro_10k[0], "uC/cm2")
show("Leaky ferro opening, 1 kHz", both_1k[0], "uC/cm2")
print("PUND width and rest: 100 us each unless stated")
for label, pulses in (("Leaky", leaky_pulses), ("Ferro", ferro_pulses)):
    print(label + " P, U, N, D: "
          + ", ".join(f"{value:.3f}" for value in pulses) + " uC/cm2")
show("Leaky P-U", leaky_pulses[0] - leaky_pulses[1], "uC/cm2")
show("Leaky ferro P-U", pu_ferro, "uC/cm2")
show("Nonlinear leak P", nonlinear_pulses[0], "uC/cm2")
show("Nonlinear leak N", nonlinear_pulses[2], "uC/cm2")
show("Nonlinear leak P-U", nonlinear_pulses[0] - nonlinear_pulses[1],
     "uC/cm2")
show("P-U with 1 Mohm, 2 ms width/rest", pu_series, "uC/cm2")
show("Leakage contrast a", contrast, "(no unit)", 1)
show("State-dependent leak P-U", pu_tunnel, "uC/cm2")
show("State-dependent leak |N-D|", nd_tunnel, "uC/cm2")
show("Mean of these differences", (pu_tunnel + nd_tunnel) / 2, "uC/cm2")
show("Leak limit, 1% drift, 5% error, 10 us", max_leak, "A/cm2")
show("Simulated drift error at that limit", drift_error, "uC/cm2")
show("Trap coefficient k", k_trap, "uC/cm2/V", 1)
print("Volatile trap t_on = t_off: 200 us")
print("Frozen trap t_on: 10 us; t_off: 1000 s")
for (name, rest), difference in trap_results.items():
    show(f"{name} trap P-U, rest {rest:.0f} us", difference, "uC/cm2")
show("Ferro P-U, rest 1000 us", pu_long_rest, "uC/cm2")
show("Nonlinear dielectric charge loss", 100 * charge_loss, "%", 1)
show("Peak field / rough breakdown field", field / 1e8 / breakdown,
     "(no unit)", 2)
print(f"Zero-temperature tunnelling, free-electron mass: {tunnel_current:.1e} A/cm2")
print(f"Thermionic estimate: {emission:.1e} A/cm2")
show("Peak ohmic leakage", g * v0, "A/cm2")
print(f"Self-heating estimate: {heating:.1e} K")
show("Vacancy drift per 100 us pulse", pulse_drift_nm, "nm")
show("Vacancy film-crossing time", crossing_time, "s", 2)
show("Leakage factor at 358 K, 0.6 eV", hot_factor, "(no unit)", 0)
show("Model depolarizing voltage", depol_voltage, "V")
print(f"Model retention time: {retention:.0e} s")
print("every check passed")
```

Running it gives:

```
Film thickness: 20 nm
Relative permittivity: 100 (no unit)
Resistivity: 2.0e+07 ohm cm
Drive amplitude: 1.0 V
Peak field: 0.50 MV/cm
Capacitance: 4.427 uF/cm2
Leakage conductance: 0.025 S/cm2
Leaky loop opening, 1 kHz: 7.958 uC/cm2
Leaky loop opening, 10 kHz: 0.796 uC/cm2
Leaky apparent coercive, 1 kHz: 0.668 V
Leaky loop area, 1 kHz: 12.500 uJ/cm2
Leaky voltage at maximum Q, 1 kHz: 0.744 V
Model element 2Pr: 10.000 uC/cm2
Model switching time at 1 V: 1.484 us
Lossless ferro opening, 1 kHz: 10.000 uC/cm2
Lossless ferro opening, 10 kHz: 10.000 uC/cm2
Leaky ferro opening, 1 kHz: 17.958 uC/cm2
PUND width and rest: 100 us each unless stated
Leaky P, U, N, D: 2.500, 2.500, -2.500, -2.500 uC/cm2
Ferro P, U, N, D: 12.500, 2.500, -12.500, -2.500 uC/cm2
Leaky P-U: 0.000 uC/cm2
Leaky ferro P-U: 10.000 uC/cm2
Nonlinear leak P: 8.750 uC/cm2
Nonlinear leak N: -6.250 uC/cm2
Nonlinear leak P-U: 0.000 uC/cm2
P-U with 1 Mohm, 2 ms width/rest: 9.091 uC/cm2
Leakage contrast a: 0.5 (no unit)
State-dependent leak P-U: 9.963 uC/cm2
State-dependent leak |N-D|: 10.037 uC/cm2
Mean of these differences: 10.000 uC/cm2
Leak limit, 1% drift, 5% error, 10 us: 5.000 A/cm2
Simulated drift error at that limit: 0.499 uC/cm2
Trap coefficient k: 3.0 uC/cm2/V
Volatile trap t_on = t_off: 200 us
Frozen trap t_on: 10 us; t_off: 1000 s
volatile trap P-U, rest 100 us: 0.739 uC/cm2
volatile trap P-U, rest 1000 us: 0.016 uC/cm2
frozen trap P-U, rest 100 us: 5.999 uC/cm2
frozen trap P-U, rest 1000 us: 5.999 uC/cm2
Ferro P-U, rest 1000 us: 10.000 uC/cm2
Nonlinear dielectric charge loss: 1.3 %
Peak field / rough breakdown field: 0.50 (no unit)
Zero-temperature tunnelling, free-electron mass: 1.7e-37 A/cm2
Thermionic estimate: 3.3e-05 A/cm2
Peak ohmic leakage: 0.025 A/cm2
Self-heating estimate: 5.0e-04 K
Vacancy drift per 100 us pulse: 0.008 nm
Vacancy film-crossing time: 0.25 s
Leakage factor at 358 K, 0.6 eV: 43 (no unit)
Model depolarizing voltage: 0.103 V
Model retention time: 1e+13 s
every check passed
```
